# Thomas-Fermi atoms: a shrinking bulk and a bounded outer radius

In the Thomas-Fermi model, raising the nuclear charge of a neutral atom from $Z=10$ to $Z=100$ multiplies the radius that holds half of the electrons by 0.464. The radius outside which just one electron remains is multiplied by 1.536. Ten times as many electrons have made the bulk smaller and the outside only moderately larger.

Within the model, this contradicts the idea that added electrons pile up on the outside at a fixed density, where the radius enclosing $N$ electrons is proportional to $N^{1/3}$. That would multiply the half-electron radius by $10^{1/3}=2.154$ and the one-electron radius, which encloses $Z-1$ electrons, by $(99/9)^{1/3}=2.224$. To see what replaces that idea, we work the two atoms through and then prove the general statement.

## The model

Hartree atomic units are used, with lengths in bohr. The nucleus is a point, the electrons are nonrelativistic, and exchange is neglected. Let $\Phi(r)$ be the electrostatic potential, with $\Phi\to0$ at infinity, so that an electron has potential energy $-\Phi$.

The model treats the electrons near each point as a uniform Fermi gas filled up to a common energy $\mu$, so $p_F^2/2-\Phi=\mu$. With two spin states, the density is

$$n=2\,\frac{4\pi p_F^3/3}{(2\pi)^3}=\frac{p_F^3}{3\pi^2}.$$

For a neutral atom $\mu=0$. If $\mu$ were positive, the density would not vanish at infinity. If it were negative, there would be a last radius $r_0$ with $\Phi(r_0)=-\mu>0$ and no electrons beyond it. The sphere inside $r_0$ would then be neutral, so $\Phi$ would vanish outside it, contradicting $\Phi(r_0)>0$. Hence $p_F=\sqrt{2\Phi}$. Since the electronic charge density is $-n$, Poisson's equation away from the nucleus reads

$$\nabla^2\Phi=4\pi n=\frac{4}{3\pi}(2\Phi)^{3/2}. \tag{1}$$

Write $\Phi=Z\phi(x)/r$ with $r=bx$. Because $\nabla^2\Phi=(r\Phi)''/r=Z\phi''/(b^2r)$, equation (1) becomes

$$\phi''=\frac{8\sqrt2}{3\pi}\,Z^{1/2}b^{3/2}\,\frac{\phi^{3/2}}{\sqrt x}.$$

Choosing $b$ so that the prefactor is 1 removes $Z$:

$$\phi''=\frac{\phi^{3/2}}{\sqrt x},\qquad b=\tfrac12\left(\tfrac{3\pi}{4}\right)^{2/3}Z^{-1/3}=0.88534\,Z^{-1/3},\qquad Zb^3=\frac{9\pi^2}{128}. \tag{2}$$

The bare nucleus at small $r$ requires $\phi(0)=1$, and neutrality requires $\phi(\infty)=0$. The numerical calculation constructs such a solution; its existence is taken as given here. It is unique: the difference of two solutions vanishes at both ends, and at a positive maximum its second derivative would have to be positive, which is impossible.

The solution never reaches zero at finite $x$. If it crossed zero with $\phi'<0$, there would be no electrons beyond that point, so $\phi''=0$ and $\phi$ would fall linearly to $-\infty$, contradicting $\phi(\infty)=0$. It could therefore only touch zero with $\phi'=0$, and would then be zero everywhere. The neutral atom therefore has no edge. Also $\phi''>0$, so $\phi$ is convex and falls steadily.

## Counting electrons for Z = 10 and Z = 100

The number of electrons outside $r$ follows from $4\pi n=Z\phi''/(b^2r)$:

$$N_{\rm out}=\int_r^\infty 4\pi n\,r'^2dr'=Z\int_x^\infty x'\phi''dx'=Z\,[x'\phi'-\phi]_x^\infty=Z\,F(x),\quad F=\phi-x\phi'. \tag{3}$$

The upper limit contributes nothing, because convexity gives $\tfrac x2|\phi'(x)|\le\phi(x/2)-\phi(x)\to0$. Since $F'=-x\phi''<0$, $F$ falls from 1 to 0 and takes each value between them once.

Half of the electrons lie outside when $F=1/2$, whatever $Z$ is. The solution gives $r_{1/2}=1.6665\,Z^{-1/3}$, hence

$$\frac{1.6665}{10^{1/3}}=0.774,\qquad \frac{1.6665}{100^{1/3}}=0.359\ \text{bohr}.$$

Let $R_1$ be the radius with one electron outside. Its condition is $F=1/Z$, which is a different fraction for each atom. For $Z=10$ it is one tenth, so $R_1$ is the 90% radius, $7.1412/10^{1/3}=3.315$ bohr. For $Z=100$ it is one hundredth, and the solution gives $R_1=5.092$ bohr.

In the scaled variable $x=R_1/b$ these points are

$$\frac{3.315\times10^{1/3}}{0.88534}=8.07,\qquad \frac{5.092\times100^{1/3}}{0.88534}=26.7.$$

The last electron has moved outward in the profile by a factor 3.31, while the length unit $b$ has shrunk by $10^{1/3}=2.154$. The quotient is the observed 1.54. The question is whether these two effects cancel as $Z$ grows.

## The general statement

For neutral atoms in this model:

- The radius enclosing a fixed fraction of the electrons is proportional to $Z^{-1/3}$.
- The radius $R_1$ increases with $Z$, stays below $R_\infty=(81\pi^2/2)^{1/3}$, and tends to it as $Z\to\infty$.

The first part is already proved: a fixed fraction fixes $x$, and $r=bx$. The value of $R_\infty$ comes from the fact that equation (1) does not contain $Z$. Try $\Phi=A/r^4$. Then $r^2\Phi'=-4Ar^{-3}$, so $\nabla^2\Phi=12A/r^6$, and (1) requires

$$12A=\frac{4}{3\pi}(2A)^{3/2}\quad\Rightarrow\quad \sqrt A=\frac{9\pi}{2\sqrt2},\qquad A=\frac{81\pi^2}{8}.$$

The density is $n=12A/(4\pi r^6)$, and the number of electrons outside $r$ is $\int_r^\infty12A\,r'^{-4}dr'=4A/r^3$. Setting this to 1 gives $R_\infty^3=4A=81\pi^2/2$, or $R_\infty=7.37$ bohr $=3.90$ angstrom. In scaled form the tail is $\phi=A/(Zb^3x^3)=144/x^3$. It remains to show that the atom approaches this tail.

## Proof that the atom approaches the tail

Set $\phi=144\,w/x^3$ and $s=\ln x$, with dots for $d/ds$. Since $x^2\phi''=\ddot\phi-\dot\phi$ and $\phi=144e^{-3s}w$,

$$x^2\phi''=144x^{-3}(\ddot w-7\dot w+12w),\qquad x^{3/2}\phi^{3/2}=1728\,x^{-3}w^{3/2}.$$

Equation (2) makes these equal, so

$$\ddot w=7\dot w-12w(1-\sqrt w). \tag{4}$$

Near the nucleus $w\approx x^3/144$, which is small and rising.

**$w$ cannot turn back below 1.** If $\dot w=0$ with $w<1$, then (4) gives $\ddot w<0$, and $w$ starts to fall. While it falls, both terms in (4) are negative, so it falls ever faster and reaches zero at finite $x$. This was excluded above.

**$w$ cannot reach 1.** Arriving there with $\dot w=0$ would mean $w=1$ everywhere, by uniqueness. Arriving with $\dot w>0$ leads to $w>1$, where $\ddot w>7\dot w$. Then $w$ grows at least like $x^7$ and $\phi$ like $x^4$, contradicting $\phi(\infty)=0$.

So $0<w<1$ and $\dot w>0$ throughout, and $w$ has a limit $L\le1$. Rewrite (4) as $\frac{d}{ds}(\dot w-7w)=-12w(1-\sqrt w)$. If $L<1$, the right side tends to a negative constant and $\dot w\to-\infty$, which is impossible. Hence $w\to1$. Moreover, $\dot w-7w$ decreases and is bounded below by $-7$, so it converges. Then $\dot w$ converges too, and its limit must be zero because $w$ is bounded.

Physically, this is screening. The potential is $\Phi=Aw/r^4<A/r^4$, a bound without $Z$. The extra nuclear charge draws the bulk inward, and at any fixed outer radius the added electrons screen all but a bounded part of that charge.

## Proof for the outer radius

From the definition of $w$, $F=\phi-\dot\phi=144x^{-3}(4w-\dot w)$. With $g=4w-\dot w$, the condition $ZF=1$ gives

$$R_1^3=b^3x^3=144\,Zb^3g=\frac{81\pi^2}{8}\,g=R_\infty^3\,\frac g4. \tag{5}$$

Because $w<1$ and $\dot w>0$, we have $g<4$ and therefore $R_1<R_\infty$. As $Z\to\infty$, $F=1/Z\to0$, so $x\to\infty$, $g\to4$ and $R_1\to R_\infty$.

For the increase with $Z$, use (4):

$$\dot g=4\dot w-\ddot w=3\,[c(w)-\dot w],\qquad c(w)=4w(1-\sqrt w).$$

Since $w$ rises steadily, regard $p=\dot w$ as a function of $w$. Then $dp/dw=\ddot w/\dot w=7-12w(1-\sqrt w)/p$. Where $p=c$, this slope is $7-3=4$, while $dc/dw=4-6\sqrt w$ is smaller. So $p$ can cross $c$ only from below to above. If $p$ ever reached $c$, it would stay above afterwards, and $g$ would decrease towards its limit 4. That would require $g>4$, which is false. Hence $p<c$ and $\dot g>0$. A larger $Z$ means a larger $x$, a larger $g$ and a larger $R_1$.

## How slowly the limit is reached

Put $w=1-\varepsilon$ in (4) and keep first order: $\ddot\varepsilon=7\dot\varepsilon+6\varepsilon$. A decaying solution $\varepsilon=Cx^{-\lambda}$ requires $\lambda^2+7\lambda-6=0$, so $\lambda=(\sqrt{73}-7)/2=0.772$. The numerical solution gives $C=13.27$. Now $g=4-(4+\lambda)\varepsilon$, and the cube root of (5), with $x\approx R_\infty/b$, gives to leading order

$$R_1\approx R_\infty\left(1-1.028\,Z^{-0.257}\right).$$

Halving the relative deficit takes a factor $2^{1/0.257}\approx15$ in $Z$. At $Z=100$, $R_1$ is still only 0.691 of its limit; at the formal value $Z=10^6$ it is 0.971. An outer radius independent of $Z$ is thus reached only in the limit, not within the periodic table.

The same saturation appears at a fixed radius. Beyond 4 bohr there are 0.74 electrons for $Z=10$ and 1.69 for $Z=100$, and the limit is $4A/4^3=6.25$.

## Where the model stops being reliable

A local Fermi gas needs a potential that changes little over the length $1/k_F$, where $k_F=p_F$ in these units. In the tail $k_F=\sqrt{2A}/r^2$, and $\Phi\propto r^{-4}$ varies over the length $\Phi/|\Phi'|=r/4$. At $R_\infty$ the product $k_Fr/4$ is 0.48, where it should be much larger than 1. The limiting radius is therefore a property of the model, not a prediction for a real atom. The same holds for $R_1$ at finite $Z$: on the full solution $k_F\Phi/|\Phi'|$ is 0.56 at $R_1$ for $Z=10$ and 0.52 for $Z=100$, against 1.0 and 2.2 at $r_{1/2}$.

Real atoms also have shells. Nonrelativistic, exchange-only local-density calculations give, in bohr:

| Atom | $r_{1/2}$ | $R_1$ | $R_1$ (TF) |
|---|---:|---:|---:|
| Ne | 0.712 | 1.57 | 3.31 |
| Xe | 0.425 | 3.24 | 4.71 |
| Mg | 0.625 | 3.00 | 3.49 |
| Ba | 0.434 | 4.84 | 4.73 |

The outer radii depend on the approximation. Adding local correlation and scalar-relativistic corrections lowers $R_1$ to 1.56 (Ne), 3.17 (Xe), 2.94 (Mg) and 4.56 bohr (Ba), which puts Ba below its Thomas-Fermi value and changes the growth factors 1.61 and 2.06 quoted next to 1.55 and 2.03.

From Mg to Ba, $Z$ grows by 4.67 and $R_1$ by 1.61, while $r_{1/2}$ falls to 0.69 of its value. From Ne to Xe the factors are 5.40, 2.06 and 0.60. The outer radius of neon is less than half the Thomas-Fermi value, and the growth from Ne to Xe exceeds the model's $4.71/3.31=1.42$. Order in $Z$ is not order in size either: Ca, with $Z=20$, has $R_1=3.89$ bohr, and Kr, with $Z=36$, has 2.77.

What these atoms share with the model is a bulk that contracts within each column while the outer radius grows. Over these two spans they do not confirm the model's slow outer growth: at fixed density $R_1$ would be proportional to $(Z-1)^{1/3}$, and the calculated $R_1$ grows by 1.61 against $(55/11)^{1/3}=1.71$ from Mg to Ba, and by 2.06 against $(53/9)^{1/3}=1.81$ from Ne to Xe. The comparison depends on the starting atom: from Ca to Ba the growth is $4.84/3.89=1.24$, nearer the model's $4.73/3.96=1.19$ than the fixed-density $(55/19)^{1/3}=1.43$. The numerical check also solves two Thomas-Fermi atoms directly in $r$, without the scaling used here.

## Table of computed values

```
b*Z^(1/3) = 0.88534 bohr
phi'(0) by shooting = -1.58807
half-charge radius*Z^(1/3) = 1.6665 bohr
90% radius*Z^(1/3) = 7.1412 bohr
bulk power of Z, direct shooting = -0.33333
R_inf = 7.3663 bohr = 3.898 angstrom
lambda = 0.77200, from solution = 0.7719
C = 13.27, c = 1.028, lambda/3 = 0.2573
c from R1 at Z=1e12 = 1.028
TF: Z, r_half, r_90%, R1 (bohr), R1/R_inf, electrons beyond 4 bohr
10: 0.7735, 3.3147, 3.315, 0.450, 0.736
20: 0.6140, 2.6308, 3.958, 0.537, 0.981
50: 0.4524, 1.9384, 4.658, 0.632, 1.365
100: 0.3590, 1.5385, 5.092, 0.691, 1.694
1000: 0.1667, 0.7141, 6.099, 0.828, 2.900
1000000: 0.0167, 0.0714, 7.150, 0.971, 5.435
1000000000: 0.0017, 0.0071, 7.330, 0.995, 6.099
limit of electrons beyond 4 bohr = 6.246
TF Z=10 to 100: R1 factor 1.536, r_half factor 0.464
direct shooting Z=20: r_half 0.6140, R1 3.958 bohr
direct shooting Z=80: r_half 0.3868, R1 4.961 bohr
LDA atoms: Z, r_half, TF r_half, R1, TF R1 (bohr)
Ne 10: 0.712, 0.774, 1.57, 3.31
Ar 18: 0.559, 0.636, 2.43, 3.87
Kr 36: 0.479, 0.505, 2.77, 4.42
Xe 54: 0.425, 0.441, 3.24, 4.71
Mg 12: 0.625, 0.728, 3.00, 3.49
Ca 20: 0.606, 0.614, 3.89, 3.96
Sr 38: 0.462, 0.496, 4.26, 4.46
Ba 56: 0.434, 0.436, 4.84, 4.73
Ne to Xe: Z factor 5.40, R1 factor 2.06, r_half factor 0.60
Mg to Ba: Z factor 4.67, R1 factor 1.61, r_half factor 0.69
Ne Gaussian-basis LDA: r_half 0.712, R1 1.57 bohr
k_F at R_inf = 0.2605 1/bohr
k_F*r/4 at R_inf = 0.480
```
